**Stability limits of a constant-power load fed through R and L with shunt C**

The program tests that an equilibrium at node voltage \(v_0\) is locally stable when \(g=P/v_0^2\) is below both \(RC/L\) and \(1/R\), where \(P\) is the load power, \(R\) and \(L\) are the series resistance and inductance, and \(C\) is the shunt capacitance. It asserts this for 4000 random circuits, using eigenvalues of Jacobians obtained by complex-step differentiation; all four combinations of met and broken bounds occur. For a 12 V copper-wire feed, the limiting power from the formula and from an eigenvalue search is 206.27 W in both cases. Nonlinear transients at 150 W and 250 W reproduce the predicted decay and growth rates. At 150 W, harmonic balance predicts a survivable dip of 7.11 V, and full simulation gives 7.02 V. The output also shows how the limit moves with cold copper, lost capacitance, capacitor resistance, skin effect and regulator lag, from 103.9 W to 359.9 W.

## Verification by program

```python
# Result under test: a constant-power load P, fed from a source Vs through
# series R and L with shunt capacitance C, has a locally stable equilibrium
# exactly when g = P/v0^2 is below both R*C/L and 1/R.
# v0: equilibrium node voltage; i: current in the series branch; g: size of
# the load's negative incremental conductance. SI units inside the program.
import numpy as np
from scipy.constants import mu_0
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv


def circuit_rates(state, Vs, R, L, C, P):
    i, v = state
    return np.array([(Vs - R * i - v) / L, (i - P / v) / C])


def equilibrium(Vs, R, P, branch=1):
    return (Vs + branch * np.sqrt(Vs**2 - 4 * R * P)) / 2


def eigenvalues(v0, R, L, C, P):
    # Jacobian by complex-step differentiation of the nonlinear equations
    Vs = v0 + R * P / v0
    base = np.array([P / v0, v0], dtype=complex)
    jac = np.zeros((2, 2))
    for k in range(2):
        shifted = base.copy()
        shifted[k] += 1e-30j
        jac[:, k] = circuit_rates(shifted, Vs, R, L, C, P).imag / 1e-30
    return np.linalg.eigvals(jac)


# Random circuits: eigenvalue signs against the two inequalities
rng = np.random.default_rng(7)
counts = {(a, b): 0 for a in (True, False) for b in (True, False)}
for _ in range(4000):
    Rr, Lr, Cr, Pr, vr = 10 ** rng.uniform(-1, 1, 5)
    gr = Pr / vr**2
    key = (bool(gr < Rr * Cr / Lr), bool(gr < 1 / Rr))
    stable = eigenvalues(vr, Rr, Lr, Cr, Pr).real.max() < 0
    assert stable == all(key)
    counts[key] += 1
assert min(counts.values()) > 50

# Example: copper wire pair from a 12 V supply to a regulator input
Vs, length, radius, spacing, C = 12.0, 0.5, 1e-3, 5e-3, 100e-6
rho, temp_coeff = 1.7e-8, 0.0039      # rough copper values at 20 C
R = 2 * rho * length / (np.pi * radius**2)
L = mu_0 * length / np.pi * (np.log(spacing / radius) + 0.25)
Z0 = np.sqrt(L / C)
g_osc = R * C / L


def power_from_g(g, resistance=R):
    return g * Vs**2 / (1 + resistance * g) ** 2


P_limit = power_from_g(min(g_osc, 1 / R))
P_search = brentq(lambda p: eigenvalues(equilibrium(Vs, R, p),
                                      R, L, C, p).real.max(), 50, 1000)
assert abs(P_search / P_limit - 1) < 1e-6
fold = minimize_scalar(lambda v: -v * (Vs - v) / R, bounds=(0.1, 11.9),
                       method="bounded", options={"xatol": 1e-9})
P_fold = Vs**2 / (4 * R)
assert abs(-fold.fun / P_fold - 1) < 1e-9 and abs(fold.x - Vs / 2) < 1e-5
w_onset = np.sqrt((1 - R**2 * C / L) / (L * C))
eig_onset = eigenvalues(equilibrium(Vs, R, P_limit), R, L, C, P_limit)
assert abs(abs(eig_onset[0].imag) / w_onset - 1) < 1e-6


def measured_mode(P):
    # growth rate and angular frequency from maxima of a 1 mV transient
    v0 = equilibrium(Vs, R, P)

    def maximum(t, y):
        return y[0] - P / y[1]
    maximum.direction = -1
    run = solve_ivp(lambda t, y: circuit_rates(y, Vs, R, L, C, P),
                    (0, 5e-4), [P / v0, v0 + 1e-3], method="DOP853",
                    rtol=1e-10, atol=1e-12, events=maximum)
    t = run.t_events[0]
    height = run.y_events[0][:, 1] - v0
    span = t[-1] - t[0]
    return (np.log(height[-1] / height[0]) / span,
            2 * np.pi * (len(t) - 1) / span)


modes = {}
for P in (150.0, 250.0):
    v0 = equilibrium(Vs, R, P)
    g = P / v0**2
    rate = (g / C - R / L) / 2
    freq = np.sqrt((1 - R * g) / (L * C) - rate**2)
    seen_rate, seen_freq = measured_mode(P)
    assert abs(seen_rate / rate - 1) < 3e-3
    assert abs(seen_freq / freq - 1) < 1e-4
    modes[P] = (v0, g, rate, freq, seen_rate, seen_freq)
assert modes[150.0][2] < 0 < modes[250.0][2]
C_need = modes[250.0][1] * L / R
v250 = modes[250.0][0]
assert eigenvalues(v250, R, L, 1.01 * C_need, 250.0).real.max() < 0
assert eigenvalues(v250, R, L, 0.99 * C_need, 250.0).real.max() > 0

# Large dips at 150 W: harmonic balance against full simulation
P = 150.0
v0, g = modes[P][:2]
s_crit = (-1 + np.sqrt(1 + 8 * g / g_osc)) / 2
a_crit = np.sqrt(1 - s_crit**2)
harmonic = quad(lambda th: -np.cos(th) / (a_crit * np.pi
                * (1 + a_crit * np.cos(th))), 0, 2 * np.pi)[0]
assert abs(harmonic - 2 / (s_crit * (1 + s_crit))) < 1e-7


def collapses(dip):
    def low_voltage(t, y):
        return y[1] - 0.5
    low_voltage.terminal = True
    run = solve_ivp(lambda t, y: circuit_rates(y, Vs, R, L, C, P),
                    (0, 6e-3), [P / v0, v0 - dip], method="DOP853",
                    rtol=1e-7, atol=1e-8, max_step=4e-6,
                    events=low_voltage)
    if run.status == 1:
        return True
    i_end, v_end = run.y[:, -1]
    assert np.hypot(v_end - v0, Z0 * (i_end - P / v0)) < dip / 3
    return False


dip_theory = a_crit * v0
safe, fatal = 0.7 * dip_theory, 1.3 * dip_theory
assert not collapses(safe) and collapses(fatal)
for _ in range(8):
    middle = (safe + fatal) / 2
    if collapses(middle):
        fatal = middle
    else:
        safe = middle
dip_seen = (safe + fatal) / 2
# the balance drops terms of relative order g*Z0, about 6 percent here
assert abs(dip_seen / dip_theory - 1) < 0.10

# Larger series resistance: the 1/R bound is now the tighter one
R_big = 0.1
assert R_big > Z0
P_fold_big = Vs**2 / (4 * R_big)
for p in (250.0, 0.999 * P_fold_big):
    up, down = (equilibrium(Vs, R_big, p, b) for b in (1, -1))
    assert eigenvalues(up, R_big, L, C, p).real.max() < 0
    low = eigenvalues(down, R_big, L, C, p)
    assert np.isrealobj(low) and low.min() < 0 < low.max()
v_up, v_down = (equilibrium(Vs, R_big, 250.0, b) for b in (1, -1))
low_eigs = np.sort(eigenvalues(v_down, R_big, L, C, 250.0))


# Neglected effects: oscillation limit from the full node admittance
def wire_impedance(w):
    k = (1 - 1j) / np.sqrt(2 * rho / (w * mu_0))
    inside = k * rho / (2 * np.pi * radius) * jv(0, k * radius) \
        / jv(1, k * radius)
    outside = 1j * w * mu_0 / np.pi * np.log(spacing / radius)
    return length * (2 * inside + outside)


def limit_g(line=lambda w: R + 1j * w * L, esr=0.0, lag=0.0):
    def needed(w):
        passive = 1 / line(w) + 1 / (esr + 1 / (1j * w * C))
        return passive * (1 + 1j * w * lag)
    w0 = 1 / np.sqrt(L * C)
    w = brentq(lambda x: needed(x).imag, 0.5 * w0, 1.5 * w0)
    return needed(w).real


assert abs(limit_g() / g_osc - 1) < 1e-8
slow = wire_impedance(10.0)
assert abs(slow.real / R - 1) < 1e-5
assert abs(slow.imag / (10.0 * L) - 1) < 1e-5
esr, bandwidth = 2e-3, 50e3
lag = 1 / (2 * np.pi * bandwidth)
g_both = limit_g(esr=esr, lag=lag)
for factor in (0.99, 1.01):
    q = factor * g_both
    # states: branch current, capacitor voltage, lagged node voltage
    extended = np.array([[-(R + esr) / L, -1 / L, -esr * q / L],
                         [1 / C, 0, q / C],
                         [esr / lag, 1 / lag, (esr * q - 1) / lag]])
    top = np.linalg.eigvals(extended).real.max()
    assert (top > 0) == (factor > 1)
R_cold = R * (1 + temp_coeff * (-40 - 20))
P_cold = power_from_g(R_cold * C / L, R_cold)
P_half = power_from_g(g_osc / 2)
P_esr = power_from_g(limit_g(esr=esr))
P_skin = power_from_g(limit_g(line=wire_impedance))
P_lag = power_from_g(limit_g(lag=lag))
P_both = power_from_g(g_both)
assert P_cold < P_limit and P_half < P_limit
assert min(P_esr, P_skin, P_lag) > P_limit
skin_depth = np.sqrt(2 * rho / (w_onset * mu_0))
R_ac = wire_impedance(w_onset).real

print("random circuits tested:", sum(counts.values()))
print("  both bounds met:", counts[(True, True)])
print("  only RC/L bound broken:", counts[(False, True)])
print("  only 1/R bound broken:", counts[(True, False)])
print("  both bounds broken:", counts[(False, False)])
print(f"source voltage: {Vs:.1f} V")
print(f"wire length, radius, spacing: {length*1e3:.0f}, "
      f"{radius*1e3:.1f}, {spacing*1e3:.1f} mm")
print(f"copper resistivity (rough): {rho*1e8:.2f} uohm cm x 1"
      if False else f"copper resistivity (rough): {rho*1e8:.2f}e-8 ohm m")
print(f"copper temperature coefficient (rough): {temp_coeff:.4f} 1/K")
print(f"R: {R*1e3:.3f} mohm")
print(f"L: {L*1e9:.1f} nH")
print(f"C: {C*1e6:.0f} uF")
print(f"sqrt(L/C): {Z0*1e3:.2f} mohm")
print(f"bound RC/L: {g_osc:.4f} S")
print(f"bound 1/R: {1/R:.1f} S")
print(f"limiting power, formula: {P_limit:.2f} W")
print(f"limiting power, eigenvalue search: {P_search:.2f} W")
print(f"onset frequency: {w_onset/(2*np.pi)/1e3:.2f} kHz")
print(f"largest power with an equilibrium: {P_fold:.0f} W")
for P_show, (vv, gg, rr, ff, sr, sf) in modes.items():
    print(f"load {P_show:.0f} W: v0 = {vv:.4f} V, g = {gg:.4f} S")
    print(f"  growth rate, formula: {rr:.1f} 1/s")
    print(f"  growth rate, transient: {sr:.1f} 1/s")
    print(f"  frequency, formula: {ff/(2*np.pi)/1e3:.3f} kHz")
    print(f"  frequency, transient: {sf/(2*np.pi)/1e3:.3f} kHz")
print(f"least C for 250 W: {C_need*1e6:.1f} uF")
print(f"150 W, s at dip limit: {s_crit:.4f}")
print(f"150 W, relative amplitude a at limit: {a_crit:.4f}")
print(f"150 W, dip limit, harmonic balance: {dip_theory:.2f} V")
print(f"150 W, dip limit, simulation: {dip_seen:.2f} V")
print(f"150 W, g*sqrt(L/C): {g*Z0:.4f}")
print(f"second case R: {R_big*1e3:.0f} mohm")
print(f"  bounds RC/L and 1/R: {R_big*C/L:.2f}, {1/R_big:.2f} S")
print(f"  largest power with an equilibrium: {P_fold_big:.1f} W")
print(f"  250 W, upper and lower v0: {v_up:.3f}, {v_down:.3f} V")
print(f"  250 W, upper and lower g: {250/v_up**2:.3f}, "
      f"{250/v_down**2:.3f} S")
print(f"  lower eigenvalues: {low_eigs[0]:.4g}, {low_eigs[1]:.4g} 1/s")
print(f"limit with copper at -40 C: {P_cold:.1f} W")
print(f"limit with half the capacitance: {P_half:.1f} W")
print(f"limit with {esr*1e3:.0f} mohm in capacitor: {P_esr:.1f} W")
print(f"skin depth at onset: {skin_depth*1e3:.3f} mm")
print(f"wire resistance at onset: {R_ac*1e3:.3f} mohm")
print(f"limit with skin effect: {P_skin:.1f} W")
print(f"limit with {bandwidth/1e3:.0f} kHz regulator lag: {P_lag:.1f} W")
print(f"limit with capacitor resistance and lag: {P_both:.1f} W")
print("no test failed")
```

Running it gives:

```
random circuits tested: 4000
  both bounds met: 1410
  only RC/L bound broken: 584
  only 1/R bound broken: 544
  both bounds broken: 1462
source voltage: 12.0 V
wire length, radius, spacing: 500, 1.0, 5.0 mm
copper resistivity (rough): 1.70e-8 ohm m
copper temperature coefficient (rough): 0.0039 1/K
R: 5.411 mohm
L: 371.9 nH
C: 100 uF
sqrt(L/C): 60.98 mohm
bound RC/L: 1.4551 S
bound 1/R: 184.8 S
limiting power, formula: 206.27 W
limiting power, eigenvalue search: 206.27 W
onset frequency: 26.00 kHz
largest power with an equilibrium: 6653 W
load 150 W: v0 = 11.9320 V, g = 1.0536 S
  growth rate, formula: -2007.5 1/s
  growth rate, transient: -2007.5 1/s
  frequency, formula: 26.022 kHz
  frequency, transient: 26.022 kHz
load 250 W: v0 = 11.8862 V, g = 1.7695 S
  growth rate, formula: 1572.2 1/s
  growth rate, transient: 1572.2 1/s
  frequency, formula: 25.972 kHz
  frequency, transient: 25.972 kHz
least C for 250 W: 121.6 uF
150 W, s at dip limit: 0.8031
150 W, relative amplitude a at limit: 0.5958
150 W, dip limit, harmonic balance: 7.11 V
150 W, dip limit, simulation: 7.02 V
150 W, g*sqrt(L/C): 0.0642
second case R: 100 mohm
  bounds RC/L and 1/R: 26.89, 10.00 S
  largest power with an equilibrium: 360.0 W
  250 W, upper and lower v0: 9.317, 2.683 V
  250 W, upper and lower g: 2.880, 34.720 S
  lower eigenvalues: -2.216e+05, 2.999e+05 1/s
limit with copper at -40 C: 159.0 W
limit with half the capacitance: 103.9 W
limit with 2 mohm in capacitor: 280.1 W
skin depth at onset: 0.407 mm
wire resistance at onset: 8.024 mohm
limit with skin effect: 314.6 W
limit with 50 kHz regulator lag: 270.7 W
limit with capacitor resistance and lag: 359.9 W
no test failed
```
